\section*{Two Dangling Bonds: Broken Mean-Field Spin Symmetry and the Exact Singlet}

\section{The problem}

Removing two hydrogen atoms from a hydrogen-terminated semiconductor surface, as can happen in a deposition cycle, leaves two dangling bonds. Model each by one orbital. The orbitals are orthogonal and equivalent, and together they hold two electrons. With $\hbar=1$,
\begin{equation}
H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)
+U\,D,\qquad D=n_{1\uparrow}n_{1\downarrow}+n_{2\uparrow}n_{2\downarrow},
\label{H}
\end{equation}
where $t>0$ is the hopping amplitude, $U\ge 0$ is the repulsion of two electrons on one site, and $D$ counts doubly occupied sites. For numbers take $t=0.1$ eV and $U=0.6$ eV.

(a) For which $U$ does the mean-field ground state carry opposite spin moments on the two sites? (b) What are the total spin, the energy and the site moment of the true ground state? (c) How much energy does it take to reach the triplet?

\section{A tempting solution}

Put one spin-up electron in an orbital with site amplitudes $(p_1,p_2)$ and one spin-down electron in an orbital $(q_1,q_2)$, both normalized. Describe them by their site polarizations,
\begin{equation}
|p_{1,2}|^2=\frac{1\pm x}{2},\qquad |q_{1,2}|^2=\frac{1\pm y}{2},\qquad -1\le x,y\le 1 .
\end{equation}
In a single determinant electrons of opposite spin are uncorrelated, so
\begin{equation}
\langle D\rangle=\frac{(1+x)(1+y)+(1-x)(1-y)}{4}=\frac{1+xy}{2}.
\end{equation}
The hopping energy of the up electron is $-2t\,\mathrm{Re}(p_1^*p_2)$. It is lowest when the amplitudes have equal phase, where it equals $-2t|p_1||p_2|=-t\sqrt{1-x^2}$. The down electron behaves likewise, and
\begin{equation}
E(x,y)=-t\left(\sqrt{1-x^2}+\sqrt{1-y^2}\right)+\frac U2(1+xy).
\label{Exy}
\end{equation}

To minimize over both variables, use $(x+y)^2\ge0$, that is, $xy\ge-(x^2+y^2)/2$. Then
\begin{equation}
E(x,y)\ge\frac{f(x)+f(y)}2,\qquad
f(x)=-2t\sqrt{1-x^2}+\frac U2(1-x^2),
\label{bound}
\end{equation}
with equality for $y=-x$. The minimum of $E$ is therefore the minimum of $f$. Set $s=\sqrt{1-x^2}$, so that $0\le s\le1$, $f=-2ts+Us^2/2$ and $df/ds=-2t+Us$.

If $U\le2t$, the derivative is negative for all $s<1$. The minimum lies at $s=1$, hence $x=0$, and both electrons share the bonding orbital. If $U>2t$, the minimum lies inside the interval, at $s=2t/U$. Thus
\begin{equation}
E_{\rm MF}=
\begin{cases}
-2t+U/2, & U\le 2t,\\
-2t^2/U, & U>2t.
\end{cases}
\label{EMF}
\end{equation}
The moment on site 1 is $\langle n_{1\uparrow}-n_{1\downarrow}\rangle=(x-y)/2=x$, and on site 2 it is $-x$. Its magnitude above threshold is
\begin{equation}
m=\sqrt{1-\frac{4t^2}{U^2}} .
\label{m}
\end{equation}

The closed-shell solution does not disappear at the threshold. Along $y=-x=-m$, expansion for small $m$ gives
\begin{equation}
E=-2t+\frac U2+\frac{2t-U}{2}\,m^2+\frac t4\,m^4+\dots
\end{equation}
The point $m=0$ stays stationary, but its curvature $2t-U$ changes sign at $U=2t$.

The self-consistent equations tell the same story. An up electron feels the potential $U\langle n_{i\downarrow}\rangle=U(1\mp m)/2$ on sites 1 and 2, so its Hamiltonian is
\begin{equation}
\frac U2-\begin{pmatrix}Um/2&t\\t&-Um/2\end{pmatrix},\qquad
\text{levels } \frac U2\pm R,\quad R=\sqrt{t^2+\frac{U^2m^2}{4}} .
\end{equation}
The matrix shown is traceless with eigenvalues $\pm R$, so the projector on the lower level is one half of the unit matrix plus this matrix divided by $2R$. The difference of its diagonal elements, $(Um/2)/R$, is the polarization and must equal $m$. Either $m=0$, or $R=U/2$, which reproduces (\ref{m}). The gap $2R$ between the two levels is $2t$ in the closed-shell solution and $U$ in the broken one.

For the given numbers $2t=0.2$ eV lies below $U=0.6$ eV, and
\begin{equation}
m=\sqrt{1-\frac{4(0.1)^2}{(0.6)^2}}=0.943,\qquad
E_{\rm MF}=-\frac{2(0.1)^2}{0.6}=-0.0333\ \text{eV},
\end{equation}
against $-0.2+0.3=0.100$ eV for the closed shell. Two parallel electrons can neither hop nor meet on a site, so the triplet has zero energy.

The tempting answer follows: above $U=2t$ the ground state has static antiparallel moments of 0.943, the dimer passes through a magnetic transition at $U=2t$, and the triplet lies 0.033 eV higher.

\section{Where it goes wrong}

The minimization is correct and answers (a): the moments appear for $U>2t$. The error is to read properties of the best determinant as properties of the ground state. The variational principle makes $E_{\rm MF}$ an upper bound to the ground-state energy; it does not give the trial state the right spin.

Compute that spin. For $S_z=0$, the identity $S^2=S_-S_++S_z(S_z+1)$ gives $\langle S^2\rangle=\|S_+\Phi\|^2$. Acting on the determinant $\Phi$, $S_+$ turns the down electron up and leaves two up electrons in orbitals $p$ and $q$. The squared norm of that state is $1-|\langle p|q\rangle|^2$. At the minimum $q$ is $p$ with the sites exchanged, so
\begin{equation}
\langle p|q\rangle=2\sqrt{\frac{1+m}2}\sqrt{\frac{1-m}2}=\sqrt{1-m^2},
\qquad \langle S^2\rangle=m^2 .
\label{S2}
\end{equation}
Two electrons have $S=0$ or $S=1$, for which $S^2$ is 0 or 2. The determinant therefore contains a triplet weight
\begin{equation}
w_T=\frac{m^2}{2},
\end{equation}
here $0.889/2=0.444$. Since $H$ conserves total spin, and the triplet part has zero energy while the mean energy is negative, the broken determinant mixes components of different energy. It is not an eigenstate.

\section{The right solution}

Two electrons on two sites have six states. The triplet state $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ has $D=0$, and the Pauli principle blocks every hop. Its energy is $E_T=0$, and spin rotation gives the same energy to its two partners.

The other three states are singlets. With $P_i=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle$, define
\begin{equation}
|C\rangle=\frac{c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}-c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}}{\sqrt2}|0\rangle,
\qquad |\pm\rangle=\frac{P_1\pm P_2}{\sqrt2}.
\end{equation}
The first is covalent, the others ionic. Let $T$ be the sum of hopping operators in (\ref{H}), without the factor $-t$. It moves one electron at a time:
\begin{align}
T\,c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle&=P_1+P_2,\\
T\,c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle
&=c^\dagger_{1\downarrow}c^\dagger_{1\uparrow}|0\rangle+c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}|0\rangle=-(P_1+P_2).
\end{align}
The minus sign comes from reordering the operators. Subtracting and dividing by $\sqrt2$ gives $T|C\rangle=\sqrt2\,(P_1+P_2)=2|+\rangle$. Also $TP_1=TP_2$, because either pair can break up into the same two configurations, so $T|-\rangle=0$. Hence $|-\rangle$ has energy $U$, and the remaining block in the basis $|C\rangle,|+\rangle$ is
\begin{equation}
\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0 .
\label{block}
\end{equation}
The lower root is
\begin{equation}
E_S=\frac{U-\sqrt{U^2+16t^2}}2<0 .
\label{ES}
\end{equation}
The triplet is at zero and the other singlets are at or above zero. For every finite $U\ge0$ the ground state is thus a unique singlet.

Its site moment vanishes. A rotation of all spins by $\pi$ about the $x$ axis leaves a singlet unchanged but reverses $n_{1\uparrow}-n_{1\downarrow}$, so the expectation value equals its own negative.

What remains is a correlation between the sites. Since $dE_S/dU=\langle D\rangle$, the ionic and covalent weights are
\begin{equation}
\langle D\rangle=\frac12\left(1-\frac{U}{\sqrt{U^2+16t^2}}\right),\qquad
w_C=\frac12\left(1+\frac{U}{\sqrt{U^2+16t^2}}\right).
\label{wC}
\end{equation}
In $|C\rangle$ two spins one half form a singlet, so $\mathbf S_1\cdot\mathbf S_2=(0-\tfrac34-\tfrac34)/2=-\tfrac34$. In the ionic states each site has spin zero. Therefore $\langle\mathbf S_1\cdot\mathbf S_2\rangle=-\tfrac34w_C$.

For the example,
\begin{equation}
E_S=\frac{0.6-\sqrt{0.36+0.16}}2=-0.0606\ \text{eV},\qquad w_C=0.916,
\end{equation}
and $\langle\mathbf S_1\cdot\mathbf S_2\rangle=-0.687$. The answer to (c) is $J=E_T-E_S=0.0606$ eV, or 703 K in units of $k_B$. The tempting value is too small by 45\% of the exact gap. The vanishing mean moment does not mean that the local moments are gone: $\langle(n_{1\uparrow}-n_{1\downarrow})^2\rangle=1-\langle D\rangle=0.916$, and a staggered term $-\tfrac h2(n_{1\uparrow}-n_{1\downarrow}-n_{2\uparrow}+n_{2\downarrow})$ with $h=0.01$ eV induces a site moment of 0.29.

\section{Why no determinant equals this state}

Let $a$ and $b$ be any two orthonormal spin-orbitals, complex and mixed in spin if desired. The amplitude of their determinant on $|C\rangle$ is
\begin{equation}
\langle C|\Phi\rangle=\frac{a_{1\uparrow}b_{2\downarrow}-a_{1\downarrow}b_{2\uparrow}
+a_{2\uparrow}b_{1\downarrow}-a_{2\downarrow}b_{1\uparrow}}{\sqrt2}.
\end{equation}
The numerator pairs the components of $a$ with those of $b$, reordered and with some signs changed. Both lists have unit norm, so the Cauchy--Schwarz inequality bounds the numerator by 1. A determinant has covalent singlet weight at most $1/2$, whereas (\ref{wC}) exceeds $1/2$ for every $U>0$. This excludes equality, not a close approach at small $U$. The closed-shell determinant is $(|C\rangle+|+\rangle)/\sqrt2$, and its squared overlap with the ground state is $\tfrac12+2t/\sqrt{U^2+16t^2}$, which is 0.985 at $U=t$ and 0.777 at $U=6t$. The broken determinant, though lower in energy, reaches only 0.555 at $U=6t$.

The bound also shows that spin-mixed orbitals cannot improve on (\ref{EMF}). Let $u$ and $g$ be the magnitudes of the amplitudes on $|C\rangle$ and $|+\rangle$. By (\ref{block}), $E\ge-4tug+Ug^2$, with $u^2\le1/2$ and $u^2+g^2\le1$.

If $g^2\le1/2$, the right side is at least $-2\sqrt2\,tg+Ug^2$. Its minimum is $-2t^2/U$ at $g=\sqrt2\,t/U$ when $U\ge2t$, and $-2t+U/2$ at $g^2=1/2$ otherwise. If $g^2>1/2$, then $ug\le(u^2+g^2)/2\le1/2$ gives $E\ge-2t+U/2$, which is no lower than $-2t^2/U$ because the difference is $(U-2t)^2/(2U)$.

\section{What the broken solution is good for}

Exchange the two orbitals to obtain the mirror determinant with reversed moments. The sum
\begin{equation}
c^\dagger_{p\uparrow}c^\dagger_{q\downarrow}|0\rangle+c^\dagger_{q\uparrow}c^\dagger_{p\downarrow}|0\rangle
\end{equation}
is a singlet: $S_+$ turns it into $(c^\dagger_{p\uparrow}c^\dagger_{q\uparrow}+c^\dagger_{q\uparrow}c^\dagger_{p\uparrow})|0\rangle=0$. The difference of the two is the triplet part. Superposing both orientations thus removes the false moment.

The energy of this singlet needs no new calculation. There are no matrix elements of $H$ between singlet and triplet, and the triplet energy is zero, so $E_{\rm MF}=(1-w_T)E_{\rm proj}$. From (\ref{m}), $1-w_T=(1+4t^2/U^2)/2$, and for $U\ge2t$
\begin{equation}
E_{\rm proj}=\frac{-2t^2/U}{(1+4t^2/U^2)/2}=-\frac{4t^2U}{U^2+4t^2}.
\label{proj}
\end{equation}
For the example this is $-0.024/0.40=-0.0600$ eV, within 1\% of the exact energy.

For $U\gg t$, both (\ref{ES}) and (\ref{proj}) expand as $-4t^2/U+16t^4/U^3+\dots$, whereas the broken determinant gives $-2t^2/U$. The missing factor of two arises because $w_T\to1/2$: half of the determinant is a triplet that gains no energy from hopping. For $U\ll t$,
\begin{equation}
E_S=-2t+\frac U2-\frac{U^2}{16t}+\dots,
\end{equation}
so the closed-shell determinant is correct to first order in $U$ and lacks the correlation energy at second order.

Nothing singular happens to the exact state at $U=2t$, since (\ref{ES}) is smooth there. With $t$ held at 0.1 eV, raising $U/t$ from 1.9 to 2.1 moves the exact energy from $-0.126$ to $-0.121$ eV, while the mean-field moment goes from zero to 0.305. The onset is a feature of the approximation, not a transition of the dimer; the error of the mean-field energy passes through it continuously, from 17\% at $U/t=1.9$ to 21\% at 2.1.

The energy components show what the broken state loses. Its double occupancy is $(1-m^2)/2=0.056$, below the exact 0.084. Its hopping energy is $-4t^2/U=-0.067$ eV, while the exact one is $E_S-U\langle D\rangle=-0.0606-0.0504=-0.111$ eV. At this ratio the determinant avoids double occupancy by localizing the electrons and pays with hopping energy; the exact state correlates their motion. The ordering depends on $U/t$: the broken state has $\langle D\rangle=2t^2/U^2$, which lies below (\ref{wC}) only for $U/t>3.33$. Nearer the threshold it has too much double occupancy, 0.454 against the exact 0.268 at $U/t=2.1$.

\section{Effects outside the model}

\textbf{Intersite repulsion.} Add $Vn_1n_2$. With two electrons, either both sites are singly occupied, with $n_1n_2=1$ and $D=0$, or one is doubly occupied, with $n_1n_2=0$ and $D=1$. Hence $Vn_1n_2=V(1-D)$: apart from a constant, $U$ becomes $U-V$ in the exact and mean-field results alike. For a separation of 8 angstrom on a substrate of relative permittivity 12, screening by the surface average $(1+12)/2=6.5$ gives $V=0.277$ eV. Then $U-V=0.323$ eV, the moment drops to 0.785, and the gap rises to 0.0955 eV, 58\% above the value without $V$. The surface average holds for point charges in the interface plane, and $V$ is sensitive to this. With image charges and $U$ held fixed, charges 1 angstrom above the surface give $V=0.32$ eV, and at 2 angstrom $V=0.44$ eV, where $U-V<2t$ and the mean-field moment vanishes. This correction applies if $U$ is the on-site repulsion screened by the substrate but not yet reduced by $V$ (the unscreened value is far larger, about 9 to 11 eV for the dangling orbital of an isolated SiH$_3$ radical in the 6-31G basis); if $U$ was fitted as an effective repulsion, $V$ must not be subtracted again.

\textbf{Buckling.} Let the lattice relax in response to the mean charge difference and gain $\lambda[\langle n_1-n_2\rangle/2]^2=\lambda(x+y)^2/4$. For $\lambda\le U$ the terms of the mean-field energy beyond hopping and the constant $U/2$ satisfy
\begin{equation}
\frac{U-\lambda}2xy-\frac\lambda4(x^2+y^2)\ge-\frac U4(x^2+y^2),
\end{equation}
which is the bound behind (\ref{bound}), so the spin-broken minimum survives. For $\lambda>U>2t$, choosing $y=x$ gives $f(x)-(\lambda-U)x^2$, which at $x=m$ lies below $E_{\rm MF}$: among determinants, charge transfer wins. The mean-field critical relaxation energy is 0.6 eV, or 0.323 eV once $V$ is included. The exact singlet lies below the broken determinant and holds out longer: minimizing the same energy over all two-electron states, the charge transfer sets in with a jump at 0.630 eV, or 0.369 eV with $V$.

At fixed $t$ and $U$, the singlet ground state survives a frozen site asymmetry of any size. An asymmetry $(\Delta/2)(n_1-n_2)$ does not act on the triplet, where $n_1=n_2=1$, and it cannot raise the lowest singlet, because the undistorted ground state has $\langle n_1-n_2\rangle=0$ and remains a trial state with energy $E_S$. For $\Delta=0.1$ eV, at the original $U$ and without $V$, the gap is 0.0618 eV, an increase of 2\%.

\textbf{Direct exchange.} A ferromagnetic term $-2K\,\mathbf S_1\cdot\mathbf S_2$ can overturn the result. It puts the triplet at $-K/2$ and $|C\rangle$ at $3K/2$. The singlet crosses the triplet when $(2K)(U+K/2)=4t^2$, so
\begin{equation}
K=\sqrt{U^2+4t^2}-U=0.0325\ \text{eV}.
\end{equation}
Above this value the ground state is a triplet. This holds for the spin term alone. The exchange integral $K$ of two real orthogonal orbitals also adds a density term and a pair-hopping term. The triplet then lies at $-K$, while $|C\rangle$ and $|+\rangle$ both rise by $K$, so the singlet lies at $E_S+K$ and the crossing occurs at $K=J/2=0.0303$ eV. For H$_2$ in a minimal basis with symmetrically orthogonalized orbitals, $2K$ rises from 7\% to about 17\% of $|E_S|$ between 1.5 and 3 angstrom, and the singlet stays lowest. This does not bound directional orbitals, for which the ratio of $K$ to $|E_S|$ depends on orientation. For two parallel methyl radicals 4 angstrom apart (6-31G basis, two orbitals taken from the triplet), the triplet lies 0.4 meV below the singlet when the orbital axes are tilted 30 degrees towards the line of centres, and above it at 0 and at 40, 50, 60 and 90 degrees.

\textbf{Temperature.} The ionic levels are too high to matter here, and the triplet population is close to $3e^{-J/k_BT}/(1+3e^{-J/k_BT})$. With $J=0.0606$ eV, at 500 K, $k_BT=0.0431$ eV and the population is 42\%; at 300 K it is 22\%. With the gap of 0.0955 eV that includes $V$, the values are 25\% and 7\%. At process temperature the dimer is a mixture of singlet and triplet, still without a static moment in zero field.

\textbf{The real surface.} The parameters are round model numbers, not computed for any particular surface or element. Hopping depends on distance and direction, so $t$, $U$ and the buckling energy must be obtained for the pair at hand. Doping or charging can break the assumption of two electrons: with one or three, the pair has spin one half and no singlet-triplet gap exists. For the values chosen here, $V$ shifts the gap far more than the site asymmetry does; the size of the direct exchange was not estimated. When an unrestricted Hartree--Fock calculation of such a pair yields opposite moments, its energy below the triplet should be corrected for spin mixing before it is used as a gap; dividing it by $1-w_T=1-\langle S^2\rangle/2$ does this when one orbital per site suffices and the triplet is described with the same orbitals, and (\ref{proj}) is the result for the symmetric model (\ref{H}). In the model the corrected gap is still too small: by 1\% at $U/t=6$, by 6\% for the example with $V$, and by 19\% at $U=2t$, where the moment and the correction both vanish. The argument rests on the energy being the expectation value of a determinant, so it does not carry over to density functionals. For H$_2$ stretched to 2.0 and 2.5 angstrom in the cc-pVDZ basis, the corrected Hartree--Fock gap is 6 to 9\% below full configuration interaction, the corrected PBE gap is 20 to 33\% above it, and with B3LYP the uncorrected gap is the closer one. These percentages are not converged in the basis: in cc-pVTZ the corrected Hartree--Fock gap is 10 to 12\% low and the corrected PBE gap 15 to 29\% high, and in aug-cc-pVTZ at 2.0 angstrom they are about 14\% low and 12\% high. The signs and the B3LYP ordering do not change. The numerical output below gives the full sweep of $U/t$.

\section*{Numbers as computed}
\begin{verbatim}
hopping t = 0.100 eV
on-site repulsion U = 0.600 eV
ratio U/t = 6.00
threshold U from curvature = 0.2000 eV
closed-shell curvature at U = -0.4000 eV
exact singlet energy = -0.06056 eV
closed-shell determinant energy = 0.10000 eV
broken-symmetry energy = -0.03333 eV
spin-projected energy = -0.06000 eV
broken-symmetry site moment m = 0.9428
exact site moment = 0.0000
broken-symmetry S2 = 0.8889 hbar^2
exact S2 = 0.0000 hbar^2
triplet weight in broken state = 0.4444
broken-symmetry orbital gap = 0.6000 eV
exact covalent weight = 0.9160
largest covalent weight of a determinant = 0.5000
exact S1.S2 = -0.6870 hbar^2
exact double occupancy <D> = 0.0840
broken-symmetry double occupancy <D> = 0.0556
singlet-triplet gap J = 0.06056 eV
singlet-triplet gap J/kB = 703 K
sweep: U/t, exact, closed-shell, mean-field (eV), moment m
  1.0  -0.15616  -0.15000  -0.15000  0.0000
  1.9  -0.12642  -0.10500  -0.10500  0.0000
  2.1  -0.12089  -0.09500  -0.09524  0.3049
  3.0  -0.10000  -0.05000  -0.06667  0.7454
  6.0  -0.06056   0.10000  -0.03333  0.9428
 12.0  -0.03246   0.40000  -0.01667  0.9860
separation = 8.0 angstrom
substrate relative permittivity = 12.0
surface screening factor = 6.50
intersite repulsion V = 0.2769 eV
effective repulsion U-V = 0.3231 eV
site moment with V = 0.7854
singlet-triplet gap with V = 0.09555 eV
critical relaxation energy = 0.6000 eV
site asymmetry = 0.100 eV
singlet-triplet gap with asymmetry = 0.06185 eV
critical direct exchange K = 0.03246 eV
thermal energy at 300 K = 0.02585 eV
triplet population at 300 K = 0.2238
thermal energy at 500 K = 0.04309 eV
triplet population at 500 K = 0.4239
\end{verbatim}
